# Why a Low Silicon Flux Leaves Silica Free of Nuclei

**Question.** A beam of silicon atoms falls on a wafer that is partly covered by silica. Silicon grows epitaxially in the open windows. If the beam is weak and the wafer hot, the oxide beside them stays bare, although it receives the same flux. Where do the atoms that land on the oxide go, what sets the largest flux at which the oxide stays clean, and why does that flux depend on temperature?

## The mechanism: a race between leaving and meeting

A silicon atom on silica diffuses as an adatom. It can attack the oxide beneath it,

$$
\mathrm{Si(ad)+SiO_2(s)\rightarrow 2\,SiO(g)}.
$$

At the temperatures of interest silicon monoxide is volatile, so the adatom leaves and takes one SiO$_2$ unit with it. It can also simply evaporate. Both events need one adatom, since oxide is available everywhere. To form a nucleus, by contrast, several adatoms must come together before any of them is lost. Raising the flux therefore raises the nucleation rate faster than the loss rate, and lowering it favours loss.

Let $n$ be the number of adatoms per area, $k_r$ the rate per adatom of SiO formation and $k_d$ that of evaporation, with $k=k_r+k_d$. On clean oxide, arrivals balance losses:

$$
F=kn,\qquad n=\frac{F}{k}. \tag{1}
$$

Here $F$ counts the atoms that land and stick per area and time. The surface is taken as uniform, without defects or steps that bind adatoms more strongly. Readsorption of SiO is neglected, and so are other reactive gases.

Equation (1) alone contains no critical flux: it has a clean solution at every $F$. The limit comes from the rare adatoms that meet.

## How often does a nucleus form?

Let $D$ be the adatom diffusion coefficient and $\sigma$ a dimensionless capture number. The product

$$
c=\sigma D
$$

is a capture coefficient. Dimers form at the rate $cn^2$ per area, and a given dimer catches a third adatom at the rate $cn$. One constant $\sigma$ is used for all captures; for pairs it includes the factor that avoids double counting. This is a mean-field description, and direct hits from the beam on a dimer are neglected.

A dimer can split, at rate $\alpha_s$, or lose one atom as SiO, at rate $\alpha_q$. Splitting here means that the two atoms really separate. Let $\alpha=\alpha_s+\alpha_q$. A trimer is assumed to survive and grow, so it counts as a nucleus. With $n_2$ the dimer density and $N$ the nucleus density,

$$
\frac{dn_2}{dt}=cn^2-(\alpha+cn)n_2,\qquad
\frac{dN}{dt}=cn\,n_2. \tag{2}
$$

Dimers adjust in a time $1/(\alpha+cn)$, which is taken to be short compared with the duration of growth. Setting $dn_2/dt=0$ gives $n_2=cn^2/(\alpha+cn)$, and the nucleation rate is

$$
J=cn\,n_2=\frac{c^2n^3}{\alpha+cn}. \tag{3}
$$

It reads as the rate of making dimers, $cn^2$, times the fraction $cn/(\alpha+cn)$ that catch a third atom in time.

Was it right to leave dimers and nuclei out of (1)? The full adatom balance is

$$
\frac{dn}{dt}=F-kn-2cn^2+(2\alpha_s+\alpha_q)n_2-cn\,n_2-cnN.
$$

Forming a dimer uses two adatoms. Splitting returns two, while loss of one atom as SiO returns the other. The last two terms are captures by dimers and by nuclei. In the steady state $cn^2=(\alpha+cn)n_2$, so the three dimer terms add up to

$$
\begin{aligned}
&-2(\alpha_s+\alpha_q+cn)n_2+(2\alpha_s+\alpha_q)n_2-cn\,n_2\\
&\qquad=-(\alpha_q+3cn)n_2=-\alpha_qn_2-3J .
\end{aligned}
$$

Hence

$$
F=kn+\alpha_qn_2+3J+cnN. \tag{4}
$$

The second term is silicon lost as SiO from dimers, and the third is the three atoms locked into each new nucleus. The third is negligible while nucleation is rare. The second is negligible if an adatom is far more likely to be lost than to meet another, $cn\ll k$, because $\alpha_qn_2$ cannot exceed $cn^2$. The last term can matter once nuclei are present, and it is kept below.

The response to flux follows from (3). With $n\propto F$,

$$
\frac{d\ln J}{d\ln F}=3-\frac{cn}{\alpha+cn}
=2+\frac{\alpha}{\alpha+cn}. \tag{5}
$$

For short-lived dimers, $\alpha\gg cn$, the exponent is 3: three adatoms must meet almost at once. For long-lived dimers it is 2, because nearly every dimer becomes a nucleus. Loss is linear in $F$ in both cases. This difference in powers is why a weak beam is selective.

## What makes a flux critical?

In this model $J$ is positive for every positive flux, so no flux separates zero nucleation from nucleation. This follows from letting nuclei lose no atoms; real silicon islands also react with the oxide under them and can shrink, a limit taken up at the end. A critical flux needs a criterion. Let it be that the oxide may carry at most $N_s$ nuclei per area after a time $t$. On a mask of area $S$ this permits $N_sS$ nuclei on average.

Take short-lived dimers. Keeping capture by nuclei in (4), but neglecting the two dimer terms $\alpha_qn_2$ and $3J$, gives $n=F/(k+cN)$, and (3) becomes

$$
\frac{dN}{dt}=\frac{c^2n^3}{\alpha}
=\frac{c^2F^3}{\alpha(k+cN)^3}.
$$

Separate the variables and integrate from bare oxide, $N=0$, to the limit $N_s$:

$$
\int_0^{N_s}(k+cN)^3\,dN
=\frac{(k+cN_s)^4-k^4}{4c}
=\frac{c^2F_c^3t}{\alpha}.
$$

Let $x=cN_s/k$, the ratio of capture by the permitted nuclei to all other adatom loss. Then

$$
\begin{aligned}
\frac{(k+cN_s)^4-k^4}{4c}
&=\frac{k^4}{4c}\left(4x+6x^2+4x^3+x^4\right)\\
&=k^3N_s\left(1+\frac{3x}{2}+x^2+\frac{x^3}{4}\right),
\end{aligned}
$$

where $k^4x/c=k^3N_s$ was used. Solving for the flux,

$$
F_c=k\left(\frac{\alpha N_s}{\sigma^2D^2t}\right)^{1/3}
\left(1+\frac{3x}{2}+x^2+\frac{x^3}{4}\right)^{1/3}. \tag{6}
$$

When $x\ll1$ the last factor is one. The middle factor is then the adatom density $n_c$ at which nuclei appear at the permitted rate $N_s/t$, and $F_c=kn_c$ is the flux that sustains this density against loss. Faster adatom loss raises $F_c$ in direct proportion to $k$; where SiO formation dominates this loss, $F_c$ is proportional to $k_r$. Shorter-lived dimers raise it as a cube root. Faster diffusion lowers it while $x$ is small, because adatoms find each other more often.

The parameter $x$ also has a geometrical meaning. Near a sink, such as the edge of a window, the steady profile obeys $D\,d^2n/dy^2=kn-F$. Its departure from $F/k$ decays as $e^{-y/\lambda}$, with

$$
\lambda=\sqrt{D/k},\qquad x=\sigma N_s\lambda^2 .
$$

Thus $x$ is small when an adatom is lost long before it could reach a nucleus.

In the opposite limit, $x\gg1$, the term $x^3/4$ dominates and

$$
F_c^3\rightarrow\frac{\alpha k^3N_s}{c^2t}\,\frac{c^3N_s^3}{4k^3}
=\frac{\alpha\sigma DN_s^4}{4t}.
$$

The loss rate $k$ has dropped out: the nuclei themselves now consume the adatoms. This limit requires SiO loss from dimers to remain negligible beside capture by nuclei. That is not guaranteed when $k$ is small, because adatoms then meet more often. Constant $\sigma$ is crude here, since real nuclei grow and collect from a wider area.

Long-lived dimers form a second case. With $\alpha\ll cn$ and $x\ll1$, (3) gives $J=cn^2$, provided also that $cnt\gg1$, so that a dimer catches its third atom well within the growth time. Setting $cF_c^2t/k^2=N_s$ yields

$$
F_c=k\sqrt{\frac{N_s}{\sigma Dt}}. \tag{7}
$$

The critical flux is again proportional to $k$, but the dimer lifetime no longer enters.

## Why does it depend on temperature?

Let each rate and the diffusion coefficient follow an Arrhenius law with a constant prefactor. The barriers are $E_r$ for adatom reaction, $E_d$ for evaporation, $E_s$ and $E_q$ for the two dimer losses, and $E_m$ for migration. Define the activation energy of the critical flux by $A=-d\ln F_c/d(1/k_BT)$, where $k_B$ is Boltzmann's constant. Differentiating a sum of rates weights each barrier by its rate:

$$
E_k=\frac{k_rE_r+k_dE_d}{k},\qquad
E_\alpha=\frac{\alpha_sE_s+\alpha_qE_q}{\alpha}.
$$

For $x\ll1$, equation (6) says $\ln F_c=\ln k+\tfrac13\ln\alpha-\tfrac23\ln D+\text{const}$ at fixed $N_s$ and $t$. Therefore

$$
A_t=E_k+\frac{E_\alpha-2E_m}{3}. \tag{8}
$$

Heating speeds up the removal of adatoms and dimers, which helps selectivity, and speeds up migration, which harms it. The critical flux rises with temperature when $A_t>0$.

A crystal grower may instead fix the film thickness in the windows, and so the dose $\Theta=Ft$. A weaker beam must then run longer. Putting $t=\Theta/F_c$ into the cube of (6), with $x\ll1$, gives

$$
F_c^3=\frac{\alpha k^3N_s}{\sigma^2D^2}\frac{F_c}{\Theta}
\quad\Rightarrow\quad
F_c=\left(\frac{\alpha k^3N_s}{\sigma^2D^2\Theta}\right)^{1/2}. \tag{9}
$$

Its activation energy is

$$
A_\Theta=\frac{3E_k+E_\alpha-2E_m}{2}=\frac32A_t. \tag{10}
$$

The same surface thus has two Arrhenius slopes, depending on what is held fixed. Neither can be read as the barrier of one elementary reaction without knowing the criterion and the dimer regime. For long-lived dimers, (7) gives $E_k-E_m/2$ at fixed time. Replacing $t$ by $\Theta/F_c$ there gives $F_c=k^2N_s/(\sigma D\Theta)$, with slope $2E_k-E_m$, twice the fixed-time value.

## How large is the critical flux?

The following numbers are round model parameters, not measured properties of silica. In particular, the reaction barrier below cannot be that of the complete reaction. Tabulated enthalpies make $\mathrm{Si(g)+SiO_2\rightarrow 2\,SiO(g)}$ endothermic by about 2.7 eV, and by about 5 eV for an adatom bound by 2.4 eV. Here $E_r$ stands for a step that takes the adatom out of circulation, and the release of SiO is assumed to keep pace. On a real oxide that release can be the limiting step, especially at the lower temperatures. The barriers are 0.8 eV for migration, 1.3 eV for adatom reaction, 2.4 eV for evaporation, 1.5 eV for dimer splitting and 1.6 eV for SiO formation from a dimer. All rates have the prefactor $10^{13}$ s$^{-1}$; that of $D$ is $10^{-2}$ cm$^2$ s$^{-1}$, and $\sigma=3$. At most $N_s=10^7$ cm$^{-2}$ nuclei are allowed after 100 s.

At 1000 K these give

$$
\begin{aligned}
D&=9.29\times10^{-7}\ \mathrm{cm^2\,s^{-1}},\\
k&=2.81\times10^6\ \mathrm{s^{-1}},\\
\alpha&=3.62\times10^5\ \mathrm{s^{-1}}.
\end{aligned}
$$

Evaporation contributes only about 8 s$^{-1}$ to $k$, so nearly every adatom leaves as SiO. The diffusion length is 5.8 nm, while the permitted nuclei are about 3200 nm apart. Accordingly $x=9.9\times10^{-6}$, and capture by nuclei can be ignored. The critical adatom density is

$$
n_c=\left[\frac{(3.62\times10^5)(10^7)}
{(3\times9.29\times10^{-7})^2(100)}\right]^{1/3}
=1.67\times10^7\ \mathrm{cm^{-2}},
$$

and the critical flux is

$$
F_c=(2.81\times10^6)(1.67\times10^7)
=4.7\times10^{13}\ \mathrm{cm^{-2}\,s^{-1}},
$$

or 0.47 atoms per nm$^2$ and second.

A dimer at this density catches a third atom at the rate $cn_c=47$ s$^{-1}$, against a loss rate of $3.62\times10^5$ s$^{-1}$. About one dimer in 8000 becomes a nucleus, so the short-lived limit holds and the flux exponent is 3.00. Integrating the complete time-dependent equations from bare oxide, with all terms of the adatom balance, gives the same critical flux to within 0.02 % at five temperatures from 900 to 1100 K. This tests the reduction of the rate equations to (6), not the parameters or the mean-field picture.

The cubic response makes the limit useful although it is not a true threshold. In the integration, half the critical flux leaves $1.25\times10^6$ nuclei per cm$^2$ after 100 s, and twice the critical flux leaves $8.0\times10^7$. A factor of four in flux changes the nucleus density by a factor of 64.

With both dimer barriers raised to 2.6 eV and a flux of $10^{12}$ cm$^{-2}$ s$^{-1}$, the exponent is 2.61. By (5), about 61 % of the dimers are then lost and 39 % become nuclei. This case lies between the two limits, so neither (6) nor (7) applies to it; (3) does.

## How much does SiO formation matter in this example?

The chosen barriers make SiO formation much faster than evaporation. What follows shows the consequences of that choice; which process dominates on a real oxide must be settled by measured rates. Suppose both SiO channels are switched off, so that adatoms can leave only by evaporation. The critical flux at 1000 K falls to $3.7\times10^8$ cm$^{-2}$ s$^{-1}$, lower by a factor of about $1.3\times10^5$. Evaporation is $3.5\times10^5$ times slower than total loss with SiO. The fall in flux is smaller than that because nuclei now compete for the long-lived adatoms: $x$ has risen to 3.5, and the last factor in (6) is about 3.1. As constant $\sigma$ is crude at this $x$, the comparison should be read as an order of magnitude.

Switching off SiO formation from dimers alone has a mild effect. The critical flux drops to $4.3\times10^{13}$ cm$^{-2}$ s$^{-1}$, so the dimer channel raises it by a factor of 1.10. In this example SiO formation protects the oxide mainly by removing single adatoms before they meet, and only slightly by eating away dimers. The splitting of dimers matters too. If dimers were never lost, (7) would give a critical flux of only $5.3\times10^{11}$ cm$^{-2}$ s$^{-1}$, nearly 90 times lower.

## What does heating change?

At 1000 K the weighted barriers are $E_k=1.300$ eV and $E_\alpha=1.524$ eV. Equation (8) gives

$$
A_t=1.300+\frac{1.524-1.600}{3}=1.275\ \mathrm{eV}.
$$

The dimer and migration terms nearly cancel, so the fixed-time slope happens to lie close to the reaction barrier. The last digits depend on holding $\sigma$ constant: a capture number that follows the shrinking diffusion length lowers the slope by 0.05 to 0.07 eV. For fixed dose, (10) gives 1.91 eV, far from it. Slopes taken from the integrated kinetics agree with both values. The critical fluxes, with $\Theta=5\times10^{15}$ cm$^{-2}$ in the second column, are:

| $T$ (K) | Fixed time (cm$^{-2}$ s$^{-1}$) | Fixed dose (cm$^{-2}$ s$^{-1}$) |
|---:|---:|---:|
| 900 | $9.1\times10^{12}$ | $3.9\times10^{12}$ |
| 1000 | $4.7\times10^{13}$ | $4.5\times10^{13}$ |
| 1100 | $1.8\times10^{14}$ | $3.4\times10^{14}$ |

The columns nearly meet at 1000 K because the critical flux there delivers almost the chosen dose in 100 s. At 900 K the dose takes about 1300 s, so nuclei have longer to form and the permitted flux is lower. At 1100 K it takes about 15 s, and a stronger beam is allowed.

The relation can also be read the other way. For a beam of $10^{14}$ cm$^{-2}$ s$^{-1}$ lasting 100 s, the nucleus limit is met at 1054 K. A hotter oxide collects fewer nuclei, a colder one more.

## What does clean oxide cost, and when does the argument fail?

Each adatom that reacts removes one SiO$_2$ unit. If the oxide holds $\rho$ such units per volume, its loss of thickness is, apart from the small dimer contribution,

$$
\Delta h=\frac{k_r}{k}\frac{Ft}{\rho}. \tag{11}
$$

With the model value $\rho=2\times10^{22}$ cm$^{-3}$, running at the critical flux for 100 s at 1000 K removes 2.3 nm. At a given temperature $k_r/k$ is fixed, so the loss depends on the dose and not on how slowly it is delivered. A weaker beam reduces nucleation but does not save oxide for a given film. The mask must be thicker than $\Delta h$, or it opens and the argument ends.

The strongest assumption is the stability of trimers. Their loss rate $\alpha_3$, by splitting or SiO formation, must be well below the capture rate of 47 s$^{-1}$, whereas dimers are lost at $3.62\times10^5$ s$^{-1}$. With the same prefactor this needs barriers above 2.25 eV. Measured against the vapour pressure of real silicon, with unit sticking, the model adatoms at the critical flux are supersaturated only about fivefold at 1000 K and not at all at 1100 K, so for real silicon the smallest stable cluster would be larger there. If trimers also decay and tetramers are the first stable clusters, only a fraction $cn/(\alpha_3+cn)$ of the trimers survives. For short-lived dimers the rate becomes

$$
J=\frac{c^2n^3}{\alpha}\,\frac{cn}{\alpha_3+cn}.
$$

This is smaller at the same $n$, so the true critical flux is higher than (6), and for $\alpha_3\gg cn$ the flux exponent rises to 4. Defects act in the opposite direction if they hold adatoms or dimers long enough for others to arrive: nuclei then appear below the flux calculated for a uniform surface. Grown islands can also be consumed as SiO where they touch the oxide. The equilibrium SiO pressure over silicon and silica caps this loss at about $3\times10^{13}$ silicon atoms per cm$^2$ and second at 1000 K and $10^{15}$ at 1100 K, rising with a slope near 3.5 eV. On a real wafer this process can set the critical flux and give it a true threshold, which the present model does not contain. Equation (6) is therefore a statement about a uniform oxide with a known smallest stable cluster, nuclei that lose no atoms, a stated nucleus limit and a stated time. The numerical output below gives the remaining values.

## Computed values

```
MODEL INPUTS
barrier migrate: 0.8 eV
barrier react: 1.3 eV
barrier evaporate: 2.4 eV
barrier split: 1.5 eV
barrier dimer_react: 1.6 eV
attempt rate: 1.0e+13 s^-1
diffusion prefactor: 1.0e-02 cm^2 s^-1
capture number: 3.0 (dimensionless)
permitted nuclei: 1.0e+07 cm^-2; time: 100 s
fixed dose: 5.0e+15 cm^-2
oxide unit density: 2.0e+22 cm^-3
VALUES AT 1000 K
thermal energy: 0.08617 eV
D: 9.2935e-07 cm^2 s^-1
adatom SiO rate: 2.8073e+06 s^-1; evaporation: 8.0266e+00 s^-1
dimer split: 2.7563e+05 s^-1; dimer SiO: 8.6368e+04 s^-1
total dimer loss: 3.6200e+05 s^-1
critical adatom density: 1.6700e+07 cm^-2
third-atom capture rate: 4.6559e+01 s^-1
capture parameter x: 9.931e-06 (dimensionless)
diffusion length: 5.754 nm
nucleus spacing N_s^(-1/2): 3162 nm
critical flux: 4.6881e+13 cm^-2 s^-1 = 0.4688 nm^-2 s^-1
CRITICAL FLUX, cm^-2 s^-1: fixed time formula, kinetics; fixed dose
900 K: 9.0668e+12, 9.0679e+12; 3.8609e+12
950 K: 2.1525e+13, 2.1527e+13; 1.4123e+13
1000 K: 4.6881e+13, 4.6883e+13; 4.5395e+13
1050 K: 9.4827e+13, 9.4830e+13; 1.3059e+14
1100 K: 1.7994e+14, 1.7994e+14; 3.4136e+14
CHANNELS SWITCHED OFF AT 1000 K
no SiO at all: formula 3.7498e+08, kinetics 3.7522e+08 cm^-2 s^-1
capture parameter without SiO: 3.473 (dimensionless)
gain from SiO: 1.250e+05 (ratio)
no dimer SiO only: 4.2809e+13 cm^-2 s^-1
gain from dimer SiO: 1.0951 (ratio)
ACTIVATION ENERGIES AT 1000 K
weighted loss barriers: adatom 1.3000, dimer 1.5239 eV
fixed time: formula 1.2746, kinetics 1.2746 eV
fixed dose: formula 1.9119, kinetics 1.9119 eV
NUCLEATION RESPONSE AT 1000 K
short-lived dimers: F=4.688e+13 cm^-2 s^-1, J=9.9984e+04 cm^-2 s^-1
  flux exponent: formula 2.9999, kinetics 2.9998
long-lived dimers, both barriers 2.6 eV: F=1.000e+12 cm^-2 s^-1, J=1.3674e+05 cm^-2 s^-1
  flux exponent: formula 2.6135, kinetics 2.6134
nuclei at half critical flux: 1.2499e+06 cm^-2
nuclei at twice critical flux: 7.9969e+07 cm^-2
minimum temperature for 1.0e+14 cm^-2 s^-1: 1053.97 K
oxide loss at critical flux in 100 s: 2.3440 nm
```
